# Linear splitting of diamond-structure Gamma8 valence states by a sublattice displacement: a numerical check

```python
"""
Result under test: in a diamond-structure crystal a uniform displacement u of
sublattice B relative to A splits the Gamma8 valence level, to first order,
into two Kramers doublets separated by s = d0*|u|/a for every direction of u.

Symbols: a lattice constant, b bond length, Delta spin-orbit splitting,
D orbital coupling (<x|H|y> = D*u_z and cyclic), d0 = 2*a*D/sqrt(3),
L, S, J orbital, spin and total angular momentum (units of hbar).
Energies in eV and lengths in nm unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)

# ---------- model parameters: round values, rough germanium regime ----------
a = 0.566
b = np.sqrt(3) * a / 4
Delta = 0.30
e_s, e_p = -7.6, 0.0
V_ss, V_sp, V_pps, V_ppp = -1.7, 1.8, 2.8, -0.8
u_example = 2.0e-4
phonon_energy = 0.037
temperature = 300.0
gamma_1, gamma_bar = 13.0, 5.0
Delta_small = 0.044          # rough silicon-like spin-orbit splitting

# ---------- angular momentum matrices ----------
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L = [np.zeros((3, 3), complex) for _ in range(3)]
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i][j, k] = -1j
    L[i][k, j] = 1j
m_values = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.zeros((4, 4), complex)
for n in range(3):
    m = m_values[n + 1]
    J_plus[n, n + 1] = np.sqrt(3.75 - m * (m + 1))
J = [(J_plus + J_plus.conj().T) / 2,
     (J_plus - J_plus.conj().T) / 2j,
     np.diag(m_values).astype(complex)]


def quadrupoles(A):
    """Symmetrized products yz, zx, xy of a vector operator A."""
    return [A[1] @ A[2] + A[2] @ A[1],
            A[2] @ A[0] + A[0] @ A[2],
            A[0] @ A[1] + A[1] @ A[0]]


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


named = {"[001]": unit([0, 0, 1]), "[110]": unit([1, 1, 0]),
         "[111]": unit([1, 1, 1]), "[-1-1-1]": unit([-1, -1, -1])}
directions = list(named.values()) + [unit(rng.normal(size=3)) for _ in range(12)]

# ---------- symmetry: count the allowed linear couplings ----------
hermitian_basis = []
for i in range(4):
    for j in range(i, 4):
        B = np.zeros((4, 4), complex)
        if i == j:
            B[i, i] = 1
            hermitian_basis.append(B)
        else:
            B[i, j] = B[j, i] = 1 / np.sqrt(2)
            hermitian_basis.append(B)
            C = np.zeros((4, 4), complex)
            C[i, j], C[j, i] = -1j / np.sqrt(2), 1j / np.sqrt(2)
            hermitian_basis.append(C)


def action(transform):
    """Real matrix of a linear map on Hermitian 4x4 matrices."""
    return np.array([[np.trace(P @ transform(Q)).real for Q in hermitian_basis]
                     for P in hermitian_basis])


def allowed_couplings(c4_sign, time_reversal):
    """Null space of H(Ru) = D(g) H(u) D(g)^dagger for the cubic generators."""
    rows = []
    generators = [(np.array([0, 0, np.pi / 2]), c4_sign),
                  (2 * np.pi / 3 * unit([1, 1, 1]), 1)]
    for rotvec, sign in generators:
        R = sign * Rotation.from_rotvec(rotvec).as_matrix()
        U = expm(-1j * sum(t * Ji for t, Ji in zip(rotvec, J)))
        A = action(lambda X: U @ X @ U.conj().T)
        rows.append(np.kron(np.eye(3), A) - np.kron(R.T, np.eye(16)))
    if time_reversal:
        U_t = expm(-1j * np.pi * J[1])
        assert np.allclose(U_t @ U_t.conj(), -np.eye(4))
        A = action(lambda X: U_t @ X.conj() @ U_t.conj().T)
        rows.append(np.kron(np.eye(3), A - np.eye(16)))
    _, singular, Vh = np.linalg.svd(np.vstack(rows))
    return Vh[singular < 1e-9]


n_without_T = len(allowed_couplings(-1, False))
null_space = allowed_couplings(-1, True)
n_with_T = len(null_space)
n_polar = len(allowed_couplings(+1, True))
assert (n_without_T, n_with_T, n_polar) == (2, 1, 0)

coefficients = null_space[0].reshape(3, 16)
K = [sum(c * B for c, B in zip(row, hermitian_basis)) for row in coefficients]
Q_J = quadrupoles(J)
overlap = sum(np.trace(x @ y).real for x, y in zip(K, Q_J))
overlap /= np.sqrt(sum(np.trace(y @ y).real for y in Q_J))
assert abs(abs(overlap) - 1) < 1e-9

# ---------- Clifford algebra ----------
G = [q / np.sqrt(3) for q in Q_J]
clifford_error = max(np.abs(G[i] @ G[j] + G[j] @ G[i]
                            - 2 * (i == j) * np.eye(4)).max()
                     for i in range(3) for j in range(3))
assert clifford_error < 1e-12

# ---------- sp3 crystal with displaced sublattice ----------
bond_directions = np.array([[1, 1, 1], [1, -1, -1],
                            [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def crystal(u, k=(0, 0, 0), spin_orbit=Delta, site_difference=0.0):
    """16x16 Hamiltonian: orbitals s,x,y,z on A then on B, times spin."""
    hop = np.zeros((4, 4), complex)
    for n in bond_directions:
        r_vec = b * n + np.asarray(u)
        r = np.linalg.norm(r_vec)
        l = r_vec / r
        T = np.zeros((4, 4))
        T[0, 0] = V_ss
        T[0, 1:] = V_sp * l
        T[1:, 0] = -V_sp * l
        T[1:, 1:] = V_ppp * np.eye(3) + (V_pps - V_ppp) * np.outer(l, l)
        hop += T * (b / r) ** 2 * np.exp(1j * np.dot(k, b * n))
    onsite = np.diag([e_s, e_p, e_p, e_p]).astype(complex)
    shift = site_difference / 2 * np.eye(4)
    orbital = np.block([[onsite + shift, hop], [hop.conj().T, onsite - shift]])
    H = np.kron(orbital, np.eye(2))
    for Li, si in zip(L, sigma):
        L_sp = np.zeros((4, 4), complex)
        L_sp[1:, 1:] = Li
        H += spin_orbit / 3 * np.kron(np.kron(np.eye(2), L_sp), si)
    return H


def crystal_splitting(u):
    e = np.linalg.eigvalsh(crystal(u))
    assert abs(e[5] - e[4]) < 1e-10 and abs(e[7] - e[6]) < 1e-10
    return (e[6] + e[7] - e[4] - e[5]) / 2


e0 = np.linalg.eigvalsh(crystal(np.zeros(3)))
assert np.ptp(e0[4:8]) < 1e-10
assert abs(e0[4] - e0[3] - Delta) < 1e-10
gap = e0[8] - e0[7]
assert gap > 0.1

# Orbital coupling D from finite differences in the bonding p states.
bonding = np.zeros((8, 3))
bonding[1:4] = np.eye(3) / np.sqrt(2)
bonding[5:8] = -np.eye(3) / np.sqrt(2)
bonding_spin = np.kron(bonding, np.eye(2))
H_ref = crystal(np.zeros(3), spin_orbit=0)
E_triplet = e_p - 4 / 3 * (V_pps + 2 * V_ppp)
assert np.allclose(H_ref @ bonding_spin, E_triplet * bonding_spin)


def W(u):
    x, y, z = u
    return np.array([[0, z, y], [z, 0, x], [y, x, 0]], complex)


D = 16 * (V_pps - V_ppp) / (3 * np.sqrt(3) * b)
d0 = 2 * a * D / np.sqrt(3)
step = 1e-5
z_hat = np.array([0, 0, 1.0])
dH = (crystal(step * z_hat, spin_orbit=0)
      - crystal(-step * z_hat, spin_orbit=0)) / (2 * step)
D_numeric = (bonding_spin.T @ dH @ bonding_spin)[0, 2].real
assert abs(D_numeric / D - 1) < 1e-6
for n in directions:
    dH = (crystal(step * n, spin_orbit=0)
          - crystal(-step * n, spin_orbit=0)) / (2 * step)
    block = bonding_spin.T @ dH @ bonding_spin
    assert np.abs(block - D * np.kron(W(n), np.eye(2))).max() < 1e-5 * D

# ---------- projection of the orbital triplet on J = 3/2 ----------
J6 = [np.kron(Li, np.eye(2)) + np.kron(np.eye(3), si / 2)
      for Li, si in zip(L, sigma)]
J_squared = sum(x @ x for x in J6)
values, vectors = np.linalg.eigh(J_squared)
P = vectors[:, np.abs(values - 3.75) < 1e-9]
assert P.shape[1] == 4
J_projected = [P.conj().T @ x @ P for x in J6]
Q_projected = quadrupoles(J_projected)
Q_L = quadrupoles(L)
for n in directions:
    assert np.allclose(W(n), -sum(c * q for c, q in zip(n, Q_L)))
    H8 = P.conj().T @ np.kron(W(n), np.eye(2)) @ P
    assert np.allclose(H8, -sum(c * q for c, q in zip(n, Q_projected)) / 3)
    assert np.allclose(np.linalg.eigvalsh(H8),
                       np.array([-1, -1, 1, 1]) / np.sqrt(3))
    state = rng.normal(size=4) + 1j * rng.normal(size=4)
    state /= np.linalg.norm(state)
    strength = np.linalg.norm(D * H8 @ state) ** 2
    assert abs(strength / (d0 / (2 * a)) ** 2 - 1) < 1e-10

# ---------- linear law in the full crystal, all directions ----------
slopes = np.array([(crystal_splitting(step * n) + crystal_splitting(-step * n))
                   / (2 * step) for n in directions])
assert np.abs(slopes / (d0 / a) - 1).max() < 1e-4
slope_spread = np.ptp(slopes) / slopes.mean()

# ---------- Kramers pairs and the part played by inversion ----------
u_generic = 2e-3 * unit([1, 2, -4])
k_generic = np.array([2.0, 1.1, 0.4])


def pair_gap(**options):
    e = np.linalg.eigvalsh(crystal(u_generic, **options))
    return np.abs(e[1::2] - e[0::2]).max()


assert pair_gap() < 1e-10
assert pair_gap(k=k_generic) < 1e-10
assert pair_gap(site_difference=1.0) < 1e-10
broken_pair_gap = pair_gap(k=k_generic, site_difference=1.0)
assert broken_pair_gap > 1e-5


# ---------- second order: coupling to the split-off level ----------
def six_levels(u, spin_orbit):
    H = D * np.kron(W(u), np.eye(2))
    H = H + spin_orbit / 3 * sum(np.kron(x, y) for x, y in zip(L, sigma))
    return np.linalg.eigvalsh(H) - spin_orbit / 3


def six_splitting(u, spin_orbit=Delta):
    e = six_levels(u, spin_orbit)
    return e[4] - e[2]


s_test = 1e-3
for n in directions:
    e = six_levels(s_test * a / d0 * n, Delta)
    cubic = 3 * np.sqrt(3) / 4 * np.prod(n)
    upper = s_test / 2 + s_test**2 / Delta * (0.25 + cubic)
    lower = -s_test / 2 + s_test**2 / Delta * (0.25 - cubic)
    tolerance = 2 * s_test**3 / Delta**2   # size of the next order
    assert np.abs(e[2:4] - lower).max() < tolerance
    assert np.abs(e[4:6] - upper).max() < tolerance

u_small = 5e-5 * named["[111]"]
s_small = d0 * 5e-5 / a
odd_part = (crystal_splitting(u_small) - crystal_splitting(-u_small)) / 2
second_ratio = odd_part / (s_small**2 / (2 * Delta))
second_ratio_formula = 1 - 4 * (V_pps - V_ppp) * Delta / (b * D) ** 2
assert abs(second_ratio - second_ratio_formula) < 3e-3

# ---------- no spin-orbit coupling: direction matters at first order ----------
spread_001 = np.ptp(six_levels(u_example * named["[001]"], 0.0))
spread_111 = np.ptp(six_levels(u_example * named["[111]"], 0.0))
assert abs(spread_001 / (2 * D * u_example) - 1) < 1e-10
assert abs(spread_111 / (np.sqrt(3) * D * u_example) - 1) < 1e-10

# ---------- worked example and neglected effects ----------
s = d0 * u_example / a
kT = const.k * temperature / const.e
period_fs = const.h / (phonon_energy * const.e) * 1e15
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
J_n = sum(c * x for c, x in zip(unit([1, 2, 3]), J))
hole = kinetic * ((gamma_1 + 2.5 * gamma_bar) * np.eye(4)
                  - 2 * gamma_bar * J_n @ J_n)
hole_levels = np.linalg.eigvalsh(hole)
heavy, light = hole_levels[0], hole_levels[-1]
k_thermal = np.sqrt(kT / heavy)
k_equal = np.sqrt(s / (light - heavy))
thermal_splitting = (light - heavy) * k_thermal**2
small_plus = six_splitting(u_example * named["[111]"], Delta_small)
small_minus = six_splitting(u_example * named["[-1-1-1]"], Delta_small)

print(f"lattice constant a = {a:.3f} nm")
print(f"bond length b = {b:.4f} nm")
print(f"spin-orbit splitting Delta = {Delta:.3f} eV")
print(f"on-site energies s, p = {e_s:.1f}, {e_p:.1f} eV")
print(f"hoppings ss, sp = {V_ss:.1f}, {V_sp:.1f} eV")
print(f"hoppings pp-sigma, pp-pi = {V_pps:.1f}, {V_ppp:.1f} eV")
print(f"model gap at k=0 = {gap:.3f} eV")
print(f"allowed couplings, no time reversal = {n_without_T} (count)")
print(f"allowed couplings, with time reversal = {n_with_T} (count)")
print(f"same count for a polar vector = {n_polar} (count)")
print(f"largest Clifford-relation error = {clifford_error:.1e} (no unit)")
print(f"D, closed form = {D:.4f} eV/nm")
print(f"D, finite difference = {D_numeric:.4f} eV/nm")
print(f"d0 = {d0:.3f} eV")
print(f"linear slope d0/a = {d0 / a:.4f} eV/nm")
print(f"crystal slope, min over directions = {slopes.min():.4f} eV/nm")
print(f"crystal slope, max over directions = {slopes.max():.4f} eV/nm")
print(f"relative spread of slopes = {slope_spread:.1e} (no unit)")
print(f"directions tested = {len(directions)} (count)")
print(f"example displacement u = {u_example:.4f} nm")
print(f"linear splitting s = {1e3 * s:.3f} meV")
print(f"linear doublet shifts = +/- {1e3 * s / 2:.3f} meV")
for name, n in named.items():
    full = 1e3 * crystal_splitting(u_example * n)
    six = 1e3 * six_splitting(u_example * n)
    print(f"u along {name}: 16-state {full:.3f}, 6-state {six:.3f} meV")
print(f"second-order term along [111] = {1e3 * s**2 / (2 * Delta):.3f} meV")
print(f"its size relative to s = {100 * s / (2 * Delta):.2f} percent")
print(f"16-state/6-state second-order ratio = {second_ratio:.4f}")
print(f"same ratio from formula = {second_ratio_formula:.4f}")
print(f"displacement where s = Delta: {Delta * a / d0:.5f} nm")
print(f"no spin-orbit, triplet spread [001] = {1e3 * spread_001:.3f} meV")
print(f"no spin-orbit, triplet spread [111] = {1e3 * spread_111:.3f} meV")
print(f"smaller Delta for comparison = {Delta_small:.3f} eV")
print(f"6-state splitting there, [111] = {1e3 * small_plus:.3f} meV")
print(f"6-state splitting there, [-1-1-1] = {1e3 * small_minus:.3f} meV")
print(f"pair gap, k>0, inversion broken = {1e3 * broken_pair_gap:.2f} meV")
print(f"site energy difference in that test = {1.0:.1f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {1e3 * kT:.2f} meV")
print(f"rough optical phonon energy = {1e3 * phonon_energy:.1f} meV")
print(f"phonon period = {period_fs:.1f} fs")
print(f"phonon energy / s = {phonon_energy / s:.2f} (no unit)")
print(f"Luttinger gamma1, mean gamma = {gamma_1:.1f}, {gamma_bar:.1f}")
print(f"heavy-hole k at energy kT = {k_thermal:.3f} 1/nm")
print(f"four-band heavy-light splitting at that k (split-off level neglected) = {1e3 * thermal_splitting:.1f} meV")
print(f"k where heavy-light splitting equals s = {k_equal:.3f} 1/nm")
print("success")
```

Printed output:

```
lattice constant a = 0.566 nm
bond length b = 0.2451 nm
spin-orbit splitting Delta = 0.300 eV
on-site energies s, p = -7.6, 0.0 eV
hoppings ss, sp = -1.7, 1.8 eV
hoppings pp-sigma, pp-pi = 2.8, -0.8 eV
model gap at k=0 = 0.700 eV
allowed couplings, no time reversal = 2 (count)
allowed couplings, with time reversal = 1 (count)
same count for a polar vector = 0 (count)
largest Clifford-relation error = 0.0e+00 (no unit)
D, closed form = 45.2297 eV/nm
D, finite difference = 45.2297 eV/nm
d0 = 29.560 eV
linear slope d0/a = 52.2267 eV/nm
crystal slope, min over directions = 52.2267 eV/nm
crystal slope, max over directions = 52.2267 eV/nm
relative spread of slopes = 3.4e-07 (no unit)
directions tested = 16 (count)
example displacement u = 0.0002 nm
linear splitting s = 10.445 meV
linear doublet shifts = +/- 5.223 meV
u along [001]: 16-state 10.443, 6-state 10.444 meV
u along [110]: 16-state 10.443, 6-state 10.444 meV
u along [111]: 16-state 10.617, 6-state 10.624 meV
u along [-1-1-1]: 16-state 10.267, 6-state 10.260 meV
second-order term along [111] = 0.182 meV
its size relative to s = 1.74 percent
16-state/6-state second-order ratio = 0.9648
same ratio from formula = 0.9648
displacement where s = Delta: 0.00574 nm
no spin-orbit, triplet spread [001] = 18.092 meV
no spin-orbit, triplet spread [111] = 15.668 meV
smaller Delta for comparison = 0.044 eV
6-state splitting there, [111] = 11.530 meV
6-state splitting there, [-1-1-1] = 9.086 meV
pair gap, k>0, inversion broken = 26.06 meV
site energy difference in that test = 1.0 eV
temperature = 300 K
thermal energy kT = 25.85 meV
rough optical phonon energy = 37.0 meV
phonon period = 111.8 fs
phonon energy / s = 3.54 (no unit)
Luttinger gamma1, mean gamma = 13.0, 5.0
heavy-hole k at energy kT = 0.476 1/nm
four-band heavy-light splitting at that k (split-off level neglected) = 172.3 meV
k where heavy-light splitting equals s = 0.117 1/nm
success
```
